\section*{Effective transmission and heat of a conductor with a voltage probe}

\section{Definitions and conventions}

A phase-coherent conductor connects a source (terminal 1), a drain (terminal 2) and a probe (terminal $p$). Electrons do not interact, apart from any static mean field already contained in the scattering problem. Each terminal is a reservoir with electrochemical potential $\mu_i$, temperature $\Theta_i$ and occupation
\begin{equation}
f_i(E)=\frac{1}{1+e^{(E-\mu_i)/k\Theta_i}} .
\end{equation}
The bias is $\Delta=\mu_1-\mu_2=eV>0$, with $e>0$. The current $I$ is counted positive when electrons flow from source to drain.

$T_{ij}$ is the transmission from terminal $j$ to terminal $i$, summed over channels, for one spin. The first index is the destination. $T_{ii}$ is the summed reflection and $N_i$ the number of channels. Unitarity of the scattering matrix fixes both its column and its row sums:
\begin{equation}
\sum_i T_{ij}=N_j,\qquad \sum_j T_{ij}=N_i . \label{sums}
\end{equation}
Time-reversal symmetry is not assumed, so $T_{ij}$ and $T_{ji}$ may differ.

The number of electrons leaving reservoir $i$ per unit time, less the number entering it, is
\begin{align}
J_i&=\frac{2}{h}\int dE\,\Bigl[N_i f_i-\sum_j T_{ij}f_j\Bigr]\nonumber\\
&=\frac{2}{h}\int dE\sum_j T_{ij}(f_i-f_j). \label{flow}
\end{align}
The factor 2 counts spin, and the second line uses the row sum.

\section{The effective transmission}

Let the $T_{ij}$ be constant over the energies where the occupations differ, and let the band bottom lie far below them. Each $f_i$ differs from a step at $\mu_i$ by a function odd about $\mu_i$, which integrates to zero. Hence, even for unequal temperatures,
\begin{equation}
\int (f_i-f_j)\,dE=\mu_i-\mu_j . \label{fint}
\end{equation}

A voltage probe draws no net charge current. Setting $J_p=0$ gives
\begin{equation}
T_{p1}(\mu_p-\mu_1)+T_{p2}(\mu_p-\mu_2)=0 .
\end{equation}
With $S=T_{p1}+T_{p2}>0$,
\begin{equation}
\mu_p=\frac{T_{p1}\mu_1+T_{p2}\mu_2}{S},\qquad
\mu_1-\mu_p=\frac{T_{p2}}{S}\Delta,\qquad
\mu_p-\mu_2=\frac{T_{p1}}{S}\Delta . \label{mup}
\end{equation}
The flow out of the source is then
\begin{equation}
J_1=\frac2h\bigl[T_{12}\Delta+T_{1p}(\mu_1-\mu_p)\bigr]
=\frac{2\Delta}{h}\left[T_{12}+\frac{T_{1p}T_{p2}}{S}\right].
\end{equation}
Since $I=eJ_1$ and $\Delta=eV$,
\begin{equation}
I=\frac{2e^2}{h}T_{\rm eff}V,\qquad
\boxed{T_{\rm eff}=T_{12}+\frac{T_{1p}T_{p2}}{T_{p1}+T_{p2}}}. \label{main}
\end{equation}

The first term is the coherent part: it never enters the probe. It is calculated with the probe attached and is not the transmission of the isolated conductor. If $S=0$, the probe potential is undetermined and the second term is absent.

The second term is sequential. Summing the column and the row belonging to $p$ in \eqref{sums} gives $T_{p1}+T_{p2}=T_{1p}+T_{2p}=N_p-T_{pp}$. Suppose each absorbed electron is replaced by one emitted with equal probability into any probe channel. It reaches the drain with probability $T_{2p}/N_p$ and returns to the probe with probability $T_{pp}/N_p$. Summing over returns, the probability of finally reaching the drain is
\begin{equation}
\frac{T_{2p}}{N_p}\sum_{n=0}^{\infty}\left(\frac{T_{pp}}{N_p}\right)^n
=\frac{T_{2p}}{N_p-T_{pp}}=\frac{T_{2p}}{T_{1p}+T_{2p}} .
\end{equation}
The source-to-drain total is therefore $T_{21}+T_{2p}T_{p1}/S$. This equals \eqref{main}: evaluating $J_2$ with \eqref{mup} gives minus this expression times $2\Delta/h$, and $J_1+J_2=0$ because $J_p=0$. Without time-reversal symmetry the two terms may differ separately between the two forms, so an implementation must keep the indices of one form together.

\section{Energy-dependent transmission}

For small bias and a common temperature, $f_i-f_j\simeq(\mu_i-\mu_j)(-f')$, where $f$ is the equilibrium occupation. Every step above then holds with
\begin{equation}
\tau_{ij}=\int T_{ij}(E)\,(-f')\,dE
\end{equation}
in place of $T_{ij}$. The averages are taken first and inserted in \eqref{main} afterwards. The probe must be held at the common temperature; otherwise a thermoelectric current can appear at the same order in $\Delta$.

Requiring zero probe current at every energy is a stronger condition. It gives the average of $T_{\rm eff}(E)$, in general a different number. The two agree if $r=T_{p1}/S$ does not depend on energy, because then both sequential terms equal $(1-r)\tau_{1p}$.

\section{Heat and the temperature of the probe}

The probe exchanges energy although it draws no charge. For constant transmissions, the heat entering reservoir $i$ per unit time is
\begin{equation}
Q_i=\frac2h\sum_jT_{ij}\int(E-\mu_i)(f_j-f_i)\,dE . \label{heat}
\end{equation}
To evaluate the integral, separate each occupation into a step and a thermal remainder. The steps contribute $\int_{\mu_i}^{\mu_j}(E-\mu_i)dE=(\mu_j-\mu_i)^2/2$. The remainder of $f_j$ contributes
\begin{equation}
2(k\Theta_j)^2\int_0^\infty\frac{u\,du}{e^u+1}=\frac{\pi^2}{6}(k\Theta_j)^2,
\end{equation}
and that of $f_i$ the same with opposite sign. Thus
\begin{equation}
\int(E-\mu_i)(f_j-f_i)dE=\frac{(\mu_j-\mu_i)^2}{2}+\frac{\pi^2k^2}{6}(\Theta_j^2-\Theta_i^2). \label{heatint}
\end{equation}

If all temperatures are equal, \eqref{mup} gives
\begin{equation}
Q_p=\frac{\Delta^2}{h}\,\frac{T_{p1}T_{p2}^2+T_{p2}T_{p1}^2}{S^2}
=\frac{\Delta^2}{h}\,\frac{T_{p1}T_{p2}}{S}. \label{qp}
\end{equation}
Scattering conserves energy, so the three heats add to $\sum_i\mu_iJ_i=\Delta J_1=IV$. When $T_{1p}=T_{p1}$, the ratio of \eqref{qp} to $IV=2T_{\rm eff}\Delta^2/h$ is half the sequential share of the current. The probe then receives at most half of the total heat; the rest is released in source and drain.

Now let source and drain stay at $\Theta$ while the probe draws neither charge nor energy. Setting $Q_p=0$ in \eqref{heat} and using \eqref{heatint},
\begin{equation}
\frac{\Delta^2}{2}\frac{T_{p1}T_{p2}}{S}=\frac{\pi^2k^2}{6}S(\Theta_p^2-\Theta^2),
\end{equation}
so that
\begin{equation}
(k\Theta_p)^2=(k\Theta)^2+\frac{3}{\pi^2}\frac{T_{p1}T_{p2}}{S^2}\Delta^2 . \label{hot}
\end{equation}
This is the hot-carrier limit: the probe has no heat path except through the electrons. By \eqref{fint} the charge current is the same for a cold and a hot probe, provided the transmissions are constant.

\section{Two scatterers with a probe between them}

Take one channel with scatterers of transmission $T_1,T_2$ and reflection $R_i=1-T_i$. Their transmission amplitudes are $\sqrt{T_i}$ and their reflection amplitudes on the inner side $\sqrt{R_i}$; any reflection phases are included in the round-trip phase $\theta$. Between them, the probe absorbs a passing electron with probability $\alpha$ and lets it pass with amplitude $\sqrt\beta$, where $\beta=1-\alpha$. Right- and left-movers couple to separate probe channels.

A unit wave from the source produces a right-moving amplitude $A$ just after scatterer 1. It is the directly transmitted wave plus $A$ itself after one round trip, which includes two passages of the probe:
\begin{equation}
A=\sqrt{T_1}+x e^{i\theta}A,\qquad x=\beta\sqrt{R_1R_2} .
\end{equation}
Hence $|A|^2=T_1/D$ with $D=1-2x\cos\theta+x^2$. The wave passes the probe and scatterer 2 to reach the drain. The probe absorbs a fraction $\alpha$ of the right-moving flux $|A|^2$ and of the returning flux $\beta R_2|A|^2$:
\begin{equation}
T_{21}=\frac{\beta T_1T_2}{D},\qquad
T_{p1}=\frac{\alpha T_1(1+\beta R_2)}{D},\qquad
T_{p2}=\frac{\alpha T_2(1+\beta R_1)}{D}. \label{parts}
\end{equation}
The last entry follows by exchanging the scatterers, which also gives $T_{12}=T_{21}$. For emission from the probe to the source, the left-moving channel contributes $\alpha T_1/D$ and the right-moving one, after reflection at scatterer 2, $\alpha\beta R_2T_1/D$. Therefore $T_{1p}=T_{p1}$.

Put $b_i=1+\beta R_i$, $s=R_1+R_2$ and $q=R_1R_2$. Inserting \eqref{parts} in \eqref{main},
\begin{equation}
T_{\rm eff}=\frac{T_1T_2}{D}\,\frac{\beta K+\alpha b_1b_2}{K},\qquad K=T_1b_2+T_2b_1 .
\end{equation}
Multiplying out gives $K=2-\alpha s-2\beta q$. The numerator becomes
\begin{align}
\beta K+\alpha b_1b_2
&=2\beta-\alpha\beta s-2\beta^2q+\alpha+\alpha\beta s+\alpha\beta^2q\nonumber\\
&=(2\beta+\alpha)-(2-\alpha)\beta^2q\nonumber\\
&=(1+\beta)(1-x^2),
\end{align}
because $2\beta+\alpha=2-\alpha=1+\beta$ and $\beta^2q=x^2$. Next substitute $s=2-(T_1+T_2)$ and $q=1-(T_1+T_2)+T_1T_2$:
\begin{align}
K&=2-2\alpha-2\beta+(\alpha+2\beta)(T_1+T_2)-2\beta T_1T_2\nonumber\\
&=(1+\beta)(T_1+T_2)-2\beta T_1T_2 .
\end{align}
The result is
\begin{equation}
T_{\rm eff}=\bar T\,\frac{1-x^2}{1-2x\cos\theta+x^2},\qquad
\frac1{\bar T}=\frac1{T_1}+\frac1{T_2}-\frac{2\beta}{1+\beta}. \label{closed}
\end{equation}
With $z=xe^{i\theta}$ and $x<1$, the phase factor is
\begin{equation}
{\rm Re}\,\frac{1+z}{1-z}=1+2\sum_{n=1}^{\infty}x^n\cos n\theta , \label{series}
\end{equation}
whose average over $\theta$ is 1. Thus $\bar T$ is the phase-averaged transmission.

\subsection{Limits}

For $\alpha=0$, \eqref{closed} is the coherent interference formula, with phase average given by $1/\bar T=1/T_1+1/T_2-1$. For $\alpha=1$ there is no coherent part and $1/T_{\rm eff}=1/T_1+1/T_2$. These differ because the probe randomises direction as well as phase. Writing
\begin{equation}
\frac1{\bar T}=\left(\frac1{T_1}+\frac1{T_2}-1\right)+\frac{\alpha}{2-\alpha}
\end{equation}
isolates the added resistance, in units of $h/2e^2$. With $T_1=T_2=1$ this gives $1-\alpha/2$: half of the absorbed electrons are sent back.

At resonance, $\cos\theta=1$, the phase factor is $(1+x)/(1-x)$. Raising $\alpha$ at fixed $T_1,T_2$ lowers both this factor (or leaves it at 1 if $x=0$) and $\bar T$, so the transmission falls. At antiresonance the factor is $(1-x)/(1+x)$, which rises while $\bar T$ falls. The total may then increase.

For $T_1,T_2,\alpha\ll1$ and a small phase distance $\delta$ from resonance, let $\gamma=T_1+T_2+2\alpha$. To leading order $1-x=\gamma/2$, $1-x^2=\gamma$, and
\begin{equation}
T_{\rm eff}\simeq\frac{T_1T_2}{T_1+T_2}\,\frac{\gamma}{\delta^2+\gamma^2/4},\qquad
T_{21}\simeq\frac{T_1T_2}{\delta^2+\gamma^2/4}.
\end{equation}
The probe broadens and lowers the peak, while its area $2\pi T_1T_2/(T_1+T_2)$ is independent of $\alpha$ at this order. The coherent share is $(T_1+T_2)/\gamma$.

\section{Worked example}

Consider a one-subband GaAs wire with effective mass $0.067$ electron masses, Fermi energy 5.0 meV and scatterers 134 nm apart. Choose $T_1=0.8$, $T_2=0.7$, $\alpha=0.3$, a bias of 0.10 mV and a temperature of 1.0 K. The probe represents a side contact, and the reflection phases are set to zero. The Fermi wave number is $0.09377\ {\rm nm}^{-1}$, so
\begin{equation}
\theta=2(0.09377)(134)=25.13,
\end{equation}
practically $8\pi$: with this choice of phases the wire is on resonance. Real barriers generally have nonzero reflection phases, which move the resonances to other separations. With $x=0.7\sqrt{0.06}=0.1715$, $D\simeq(1-0.1715)^2=0.686$ and
\begin{align}
T_{21}&=0.7(0.56)/0.686=0.571,\nonumber\\
T_{p1}&=0.24(1.21)/0.686=0.423,\nonumber\\
T_{p2}&=0.21(1.14)/0.686=0.349 .
\end{align}
The sequential part is $0.423(0.349)/0.772=0.191$, and $T_{\rm eff}=0.762$. Equation \eqref{closed} gives the same value as $0.539(1.1715/0.8285)$.

With $2e^2/h=77.48\ \mu$S the conductance is 59.1 $\mu$S and the current 5.91 nA, against 7.61 nA without the probe. The sequential share is 25\%. The probe potential lies 55\% of the way from $\mu_2$ to $\mu_1$. With all transmissions held at their Fermi-energy values, the total power is 591 fW, of which a cold probe receives 74 fW, or 12.5\%, half the sequential share. The energy dependence of the transmissions changes these heat values too. If the probe draws no energy, \eqref{hot} for constant transmissions gives, with $eV/k=1.16$ K,
\begin{equation}
\Theta_p=\sqrt{1.0^2+0.304(0.248)(1.16)^2}\ {\rm K}=1.05\ {\rm K}.
\end{equation}

The following values hold $T_1$, $T_2$ and the phase in each column fixed:
\begin{center}
\begin{tabular}{ccccc}
$\alpha$ & coherent & sequential & total & total at $\theta+\pi$\\
0.0 & 0.982 & 0.000 & 0.982 & 0.361\\
0.1 & 0.829 & 0.075 & 0.904 & 0.369\\
0.3 & 0.571 & 0.191 & 0.762 & 0.381\\
0.6 & 0.275 & 0.302 & 0.578 & 0.390\\
1.0 & 0.000 & 0.373 & 0.373 & 0.373
\end{tabular}
\end{center}
The columns headed coherent, sequential and total refer to resonance. At antiresonance the total rises and then falls, as the competing factors allow. At $\alpha=1$ the phase no longer matters.

\section{Temperature, interactions and real wires}

These values use transmissions at the Fermi energy. With an energy-dependent phase, and the probe at the bath temperature, the full calculation at 0.10 mV gives $T_{\rm eff}=0.737$ at 1 K and 0.601 at 4.2 K. These are 3.4\% and 21\% below 0.762. The cause is averaging over the phase. In \eqref{parts} the ratio $T_{p1}/S$ is independent of $\theta$, so in linear response \eqref{series} may be averaged term by term. Linearising the phase with slope $a=2d/\hbar v$, where $d$ is the separation and $v$ the Fermi speed, requires
\begin{equation}
\int\cos(na\epsilon)(-f')\,d\epsilon=\frac{ny}{\sinh ny},\qquad y=\pi a k\Theta .
\end{equation}
This follows by closing the contour around the double poles of $f'$ at $\epsilon=i\pi k\Theta(2m+1)$, $m=0,1,\ldots$; they contribute $2ny\sum_m e^{-(2m+1)ny}$. For $v=1.62\times10^5$ m/s and 4.2 K, $y=2.86$. The first harmonic is reduced to 0.33 of its zero-temperature size, and the first two harmonics give 0.60, in agreement with the full value.

The chosen mass and temperature suit a cryogenic GaAs wire. A single occupied subband with a Fermi energy of 5 meV needs a subband spacing above 5 meV; the assumed 8 meV requires strong lateral confinement. An absorption probability of 0.3 over 134 nm is far too large for phonon scattering at 1 K; it describes a deliberately attached contact. A real contact may also mix right- and left-movers coherently, which requires its own scattering matrix in \eqref{main}. Nonparabolicity, with a rough coefficient $c=0.6$ eV$^{-1}$ and the energy counted from the subband bottom, changes $T_{\rm eff}$ by $-0.03$\%. The change is this small because the wire sits on resonance, where $T_{\rm eff}$ is stationary in the phase; the phase itself shifts by about 0.04 rad, and off resonance the effect can reach about 1\%. These figures leave out the confinement energy $E_0$ of the subband above the bulk band edge, which raises the mass along the wire: the squared wave number is scaled by about $1+c(2E_0+E_F)$, with $E_F$ the Fermi energy above the subband bottom. For $E_0=4$ meV the phase shift is 0.10 rad, the change on resonance $-0.2$\% and off resonance up to 3.5\%; for $E_0=15$ meV the shift is 0.26 rad, the change on resonance is between 1 and 2\%, and off resonance it reaches about 10\%. For a delta barrier, $T_2$ varies by 0.6\% of its value across the bias window; across the wider thermal window of about $3.5k\Theta$ it varies by about 2\% at 1 K and 8\% at 4.2 K. This concerns the magnitude only: the reflection phases of delta barriers would move the resonance away from 134 nm. The second subband, 3 meV above the Fermi energy, has a tunnelling factor of order $10^{-9}$ over the full separation. Its thermal factor, the exponential of $-3$ meV$/k\Theta$, is still smaller at 1 K but about $2.5\times10^{-4}$ at 4.2 K.

Interaction is the serious omission. A cylinder-over-gate estimate, with radius 15 nm, gate distance 90 nm and relative permittivity 12.9, gives a capacitance of about 39 aF and a charging energy $e^2/C$ of about 4.1 meV. This uses the capacitance per length of an infinitely long wire; for a segment whose length is comparable to the gate distance, the fields at its ends raise the capacitance to roughly 60 aF and lower the charging energy to below 3 meV. The level width, estimated from the loss per round trip as $-(\hbar v/2d)\ln x^2$, is 1.4 meV. The level spacing $\pi\hbar v/d$ is 2.5 meV, so the levels overlap strongly and the transmission falls only to half its peak between them. The ratio of charging energy to width, about 2 to 3, does not justify independent electrons. It also does not determine the correction, since the scatterers are fairly open and the estimate ignores screening by the leads. The value 0.762 therefore belongs to the independent-electron model and is not a prediction for a particular wire. The numerical output lists the inputs and estimates in full.

\section*{Computed values}
\begin{verbatim}
effective mass / electron mass: 0.067
Fermi energy above subband bottom: 5.0 meV
scatterer separation: 134 nm
scatterer transmissions T1, T2: 0.8, 0.7
absorption probability alpha: 0.3
bias: 0.10 mV; temperature: 1.0 K
Fermi wave number: 0.09377 1/nm
Fermi speed: 1.620e+05 m/s
round-trip phase: 25.130 rad; minus 8 pi: -0.0026 rad
x = (1-alpha) sqrt(R1 R2): 0.1715
transmission without probe: 0.9823
coherent part T_21 with probe: 0.5710
T_p1: 0.4230; T_p2: 0.3487
sequential part: 0.1912
effective transmission: 0.7622
sequential share of current: 25.08 %
phase-averaged effective transmission: 0.5391
phase average without probe: 0.5957
lone probe transmission: 0.8500
conductance quantum 2e^2/h: 77.481 uS
conductance: 59.06 uS
current: 5.906 nA; without probe: 7.611 nA
(mu_p-mu_2)/(mu_1-mu_2): 0.5481
total power: 590.6 fW
heat into cold probe: 74.1 fW
probe share of heat: 12.54 %
temperature of probe drawing no energy: 1.0495 K
scan: alpha | coherent, sequential, total on resonance | total at phase + pi
  0.0 | 0.9823, -0.0000, 0.9823 | 0.3613
  0.1 | 0.8294, 0.0750, 0.9043 | 0.3690
  0.3 | 0.5710, 0.1912, 0.7622 | 0.3813
  0.6 | 0.2753, 0.3024, 0.5777 | 0.3899
  1.0 | 0.0000, 0.3733, 0.3733 | 0.3733
NEGLECTED EFFECTS
T_eff with finite bias at 1 K: 0.7366 (-3.36 %)
T_eff with finite bias at 4.2 K: 0.6012 (-21.12 %)
nonparabolicity input (rough): 0.6 1/eV
T_eff change by nonparabolicity: -0.031 %
T2 change across bias, delta barrier: 0.60 %
second subband spacing (rough): 8.0 meV
second subband thermal factor: 7.6e-16
second subband tunnelling factor: 3.5e-09
wire radius, gate distance (rough): 15, 90 nm
relative permittivity (rough): 12.9
capacitance estimate: 38.7 aF
charging energy e^2/C: 4.14 meV
level width: 1.40 meV; charging/width: 2.95
\end{verbatim}
